# How many silicon atoms can one message-passing atomic energy depend on?

## Problem

An interatomic potential for crystalline silicon is a message-passing network. It writes the total energy as a sum of atomic energies, $U=\sum_i E_i$. Each atom carries a list of numbers, its features. In each layer an atom updates its features using the atoms closer than a cutoff $r_c=5$ Å. There are $L=3$ layers, and $E_i$ is computed from the final features of atom $i$ alone. The network has no long-range electrostatic term and no quantity shared by the whole cell.

1. How far from atom $i$ can an atom be and still influence $E_i$?
2. Estimate the number of atoms inside that distance in silicon, with lattice parameter $a=5.431$ Å.
3. How many of them does $E_i$ depend on when every atom sits on its ideal lattice site?
4. In what sense can the remaining atoms matter?
5. How far does the dependence of a force extend?
6. How much do vibration and thermal expansion change the counts?

All counts include the central atom. Two atoms closer than $r_c$ are said to be joined by a hop. In a given configuration, $E_i$ depends on atom $k$ if it changes when $k$ is displaced by an amount too small to make or break a hop.

## Solution

### 1. The range

Let $h_i^{(t)}$ be the features of atom $i$ after $t$ layers. The initial features $h_i^{(0)}$ encode the chemical element and contain no positions. One layer has the form

$$
h_i^{(t+1)}=F\left(h_i^{(t)},\{h_j^{(t)},\,\mathbf r_j-\mathbf r_i\;:\;|\mathbf r_j-\mathbf r_i|<r_c\}\right).
$$

The function $F$ may use distances and angles among the neighbours of $i$, since all of these follow from the vectors $\mathbf r_j-\mathbf r_i$.

The claim is that $h_i^{(t)}$ involves no atom more than $t$ hops from $i$. It holds for $t=0$, where no position enters. Suppose that it holds for $t$. Then $h_i^{(t+1)}$ involves the neighbours $j$, which are one hop away, and whatever enters their features $h_j^{(t)}$, which lies within $t$ hops of $j$. An atom within $t$ hops of $j$ is within $t+1$ hops of $i$, so the claim holds for $t+1$. Hence $E_i$, which is read from $h_i^{(L)}$, involves atoms within $L$ hops.

Let atom $k$ be reached through the sequence $i=m_0,m_1,\dots,m_p=k$, with $p\le L$. The triangle inequality gives

$$
|\mathbf r_k-\mathbf r_i|
=\left|\sum_{s=1}^{p}(\mathbf r_{m_s}-\mathbf r_{m_{s-1}})\right|
\le\sum_{s=1}^{p}|\mathbf r_{m_s}-\mathbf r_{m_{s-1}}|
<L\,r_c=3\times5\ \text{Å}=15\ \text{Å}.
$$

This bound holds for any arrangement of the atoms. It rests on the stated architecture. If the initial features already described the geometry within $r_c$, the induction would start one hop further out and the range would be $(L+1)r_c=20$ Å.

### 2. The number of atoms in the sphere

The cubic cell of the diamond structure holds eight atoms: eight corners shared by eight cells, six face centres shared by two cells, and four atoms inside, which gives $1+3+4=8$. The number density is therefore

$$
n=\frac{8}{a^3}=\frac{8}{(5.431\ \text{Å})^3}=0.04994\ \text{Å}^{-3}.
$$

The sphere has the volume

$$
V=\frac{4\pi}{3}(L r_c)^3=\frac{4\pi}{3}(15\ \text{Å})^3=14137\ \text{Å}^3 ,
$$

and the estimate is

$$
N\approx nV=\frac{8}{a^3}\,\frac{4\pi}{3}(L r_c)^3=0.04994\times14137\approx706 .
$$

One atomic energy can thus depend on roughly 700 atoms, in the sense made precise in part 4. Counting lattice sites one by one gives 705. Agreement to a single atom is particular to this radius, because a real count jumps whenever the sphere crosses a shell of sites. The table below shows differences of up to 5 % of the lattice count for radii of 12 Å and more, and of about 10 % for smaller ones.

The estimate grows as the cube of both $L$ and $r_c$. A fourth layer would multiply it by $(4/3)^3=2.37$, to about 1700 atoms. For an atom on a flat free surface nearly half of the sphere is empty. Half of the estimate is about 350, but the surface plane itself is occupied, so the count is somewhat larger: 370 to 390 for (001), (110) and (111) surfaces cut from the ideal lattice, with both possible terminations of (111) included.

### 3. The number reached in the ideal lattice

A message travels from atom to atom and cannot stop in empty space. The hops available in the crystal therefore decide how much of the sphere is reached.

Measure positions from the central atom in units of $a/4$. Diamond consists of two interpenetrating face-centred cubic sublattices. Sites on the sublattice of the central atom have three even coordinates whose sum is a multiple of 4. The other sublattice is shifted by $(1,1,1)$, so its sites have three odd coordinates whose sum leaves the remainder 3 on division by 4. The nearest shells are:

- $(1,1,1)$ and its allowed variants: 4 atoms at $\sqrt3\,a/4=2.352$ Å;
- $(2,2,0)$ and variants: 12 atoms at $\sqrt8\,a/4=3.840$ Å;
- $(3,1,-1)$ and variants: 12 atoms at $\sqrt{11}\,a/4=4.503$ Å;
- $(4,0,0)$ and variants: 6 atoms at $a=5.431$ Å.

The first three shells lie inside the cutoff, so each atom has $4+12+12=28$ neighbours. The longest hop is 4.503 Å, not 5 Å. Three such hops laid end to end would cover 13.51 Å, but the lattice forbids even this. A third-shell hop from the first sublattice has a coordinate sum with remainder 3 and ends on the second sublattice. Hops between the sublattices that start there are the reversed vectors, whose sums have remainder 1. The same third-shell vector therefore cannot be used twice in succession, and the path must bend.

The farthest reach follows from this. Let $\mathbf t_1,\mathbf t_2,\mathbf t_3$ be three successive third-shell hops, each with squared length 11. Successive hops belong to opposite sets, and the largest scalar product between members of these sets is 9, for example $(3,1,-1)\cdot(3,1,1)=9+1-1$. The first and third hops belong to the same set and may be equal, with product 11. Hence

$$
|\mathbf t_1+\mathbf t_2+\mathbf t_3|^2
\le 3\times11+2\,(9+9+11)=91 .
$$

The path $(3,1,-1)+(3,1,1)+(3,1,-1)=(9,3,-1)$ attains this value. A path with at least one shorter hop covers at most $2\sqrt{11}+\sqrt8=9.46$ units, less than $\sqrt{91}=9.54$. The farthest atom that can influence $E_i$ in the ideal crystal is therefore at

$$
\frac{\sqrt{91}}{4}\,a=12.95\ \text{Å}.
$$

A search over the graph of hops gives the same distance and finds 413 atoms within three hops. This is 59 % of the 705 atoms in the sphere. The shortfall can be split with the continuum estimate. A sphere of radius 13.51 Å would hold about $706\,(13.51/15)^3\approx516$ atoms, and the lattice has 525 sites no farther away than that. Hence $705-525=180$ of the missing atoms are lost because the longest hop is shorter than the cutoff. The other $525-413=112$ are lost because hops have fixed directions and lengths.

The table collects several cases for the ideal lattice. The lattice parameter is the same throughout.

| $L$ | $r_c$ (Å) | $L r_c$ (Å) | $nV$ | Sites in sphere | Reached in $L$ hops |
|---|---|---|---|---|---|
| 1 | 5.0 | 5.0 | 26 | 29 | 29 |
| 2 | 5.0 | 10.0 | 209 | 191 | 147 |
| 3 | 4.0 | 12.0 | 361 | 357 | 239 |
| 3 | 4.6 | 13.8 | 550 | 525 | 413 |
| 3 | 5.0 | 15.0 | 706 | 705 | 413 |
| 3 | 5.5 | 16.5 | 940 | 943 | 455 |
| 3 | 6.0 | 18.0 | 1220 | 1207 | 867 |

For one layer the two lattice counts agree, since every atom in the sphere is then a direct neighbour. At three layers, raising the cutoff from 4.6 to 5.0 Å enlarges the sphere by 180 sites and the reached set by none. No shell lies between 4.503 and 5.431 Å, so the hops are the same. The reached set grows when a new shell enters: the one at 5.431 Å adds 42 atoms, and the next one, at $\sqrt{19}\,a/4=5.92$ Å, adds 412.

**Does the energy respond to every reached atom?** The induction in part 1 shows that atoms outside the reached set have no influence. It does not show that all atoms inside have some. A small nonlinear network settles this for one case. It has one feature per atom, with $h_i^{(0)}=1$ and

$$
h_i^{(t+1)}=\tanh\left(0.2\sum_j w(r_{ij})\,h_j^{(t)}\right),\qquad
w(r)=\left(1-\frac{r^2}{r_c^2}\right)^2 ,
$$

where the sum runs over the neighbours of $i$ and $h_i^{(3)}$ serves as the energy. In a cluster of 1207 atoms around the central one, each atom in turn was displaced by about 0.03 Å in a fixed direction. The central energy changed for 413 of them, and these were the 413 atoms found by the graph search.

The sizes of the changes are very uneven. Of the summed absolute changes, with the central atom's own displacement left out, 76 % came from atoms within 5 Å, 23 % from those between 5 and 10 Å, and 0.6 % from those beyond 10 Å. Yet at least $413-191=222$ of the reached atoms lie beyond 10 Å, because the sphere of that radius holds only 191. The reason can be read from the derivative of one layer,

$$
\frac{\partial h_i^{(t+1)}}{\partial h_j^{(t)}}
=0.2\,w(r_{ij})\left[1-\left(h_i^{(t+1)}\right)^2\right].
$$

Every further hop multiplies the signal by such a factor. For the longest hop $w=(1-4.503^2/5^2)^2=0.036$, so the factor is below $0.2\times0.036=0.007$. The weights of this network are untrained, and the percentages are not properties of silicon. They show that the number of atoms that may matter says little about how strongly they matter.

### 4. How the remaining atoms can matter

In the ideal lattice, $705-413=292$ sites lie inside the sphere but outside the reached set. The obstacle is the lack of suitably placed atoms in between. Take such a site at distance $d<15$ Å and place two atoms at one third and two thirds of the line that joins it to the centre. The three hops then have length $d/3<5$ Å, and the path is open.

This was carried out for each of the 292 sites, by moving lattice atoms close to the two points onto them. The largest displacement used was 2.35 Å, as long as a bond. The construction is geometric: the energy cost was not considered, and the displacements are not the smallest possible. In many cases it leaves pairs of atoms closer than 2 Å, down to about 1.5 Å, so these arrangements prove a geometric possibility and are not realistic structures. Which of the paths open in real defects, disordered regions or melts was not examined. Some sites need much less, and part 6 shows that vibration at high temperature already opens a few of them.

The statement "can depend on roughly 700 atoms" therefore has the following meaning. Each site in the sphere can influence $E_i$ in some configuration, and no atom outside the sphere can influence it in any. It has not been shown that a single configuration exists in which all 705 atoms act at once. For the ideal crystal the number is 413.

### 5. The range of a force

The force on atom $i$ is the negative gradient of the total energy,

$$
\mathbf F_i=-\frac{\partial U}{\partial\mathbf r_i}
=-\sum_j\frac{\partial E_j}{\partial\mathbf r_i}.
$$

A term contributes if $i$ is within $L$ hops of $j$. That term can in turn depend on any atom $k$ within $L$ hops of $j$. The path from $i$ to $j$ to $k$ has at most $2L=6$ hops, so the force can depend on atoms up to $2Lr_c=30$ Å away.

Whether the limit is attained depends on the network. For a term in which $i$ and $k$ lie on opposite sides of $j$, the second derivative $\partial^2E_j/\partial\mathbf r_i\partial\mathbf r_k$ must differ from zero, which requires $E_j$ to combine the two signals nonlinearly. In a slightly irregular chain with hops between nearest neighbours and three layers of the same tanh type, the force on the middle atom responded to displaced atoms up to the sixth neighbour and to none of the next four.

In silicon the sphere of 30 Å holds 5707 atoms, close to the continuum value $2^3\times706=5648$. Six hops in the ideal lattice reach 2721 of them, the farthest at 25.76 Å.

### 6. Vibration and thermal expansion

Vibration changes the hops if it carries a pair across the cutoff. Take a root-mean-square displacement of 0.08 Å per axis at 300 K, a rough value for silicon. If two atoms move independently, their separation along the connecting line fluctuates by $\sqrt2\times0.08=0.11$ Å. The third shell lies 0.50 Å inside the cutoff and the fourth 0.43 Å outside, both about four times the fluctuation. Crossings should be rare. In 40 random samples the mean count was 413.0, and only 413 different sites were reached in all samples together.

At 1200 K, a temperature of wafer processing, a classical harmonic crystal has displacements larger by $\sqrt{1200/300}=2$, or 0.16 Å per axis. Zero-point motion, which already contributes at 300 K, lowers this factor slightly, to about 1.9. The fluctuation of a separation is then 0.23 Å, and both shells are about two fluctuations from the cutoff. The mean count over 40 samples was $413.4\pm0.4$, where the uncertainty is the standard error. The mean thus stays within about one atom of 413, but the membership varies: 437 different sites were reached in at least one sample, a number that grows slowly with the number of samples (about 445 for 400). Real neighbours move partly together, which reduces the fluctuation of their separation, by about 8 % for the third shell and 6 % for the fourth in a valence force field fitted to the measured phonon frequencies, and by roughly 10 % in a simple Keating model. The independent model therefore probably overstates the number of crossings.

Thermal expansion lowers the density. With a rough linear coefficient of $4\times10^{-6}$ K$^{-1}$ and a rise of 900 K,

$$
\Delta N=706\left[(1+0.0036)^{-3}-1\right]\approx-8 ,
$$

a change of about 1 % in the continuum estimate. The lattice count stays at 705, because the outermost shell inside the sphere, at $\sqrt{120}\,a/4=14.87$ Å, moves only to 14.93 Å. Neither effect alters the estimate of roughly 700.

## The estimate in practice

In a silicon device layer 5 nm thick, an atom in the middle is 25 Å from either surface, and the 15 Å sphere of its energy lies wholly in the silicon. The upper bound of 30 Å on the range of its force lies past both surfaces. The actual reach can be shorter: in an ideal (001) layer, six hops cover at most 24.4 Å along the surface normal, or 18 atomic planes spaced $a/4$ apart. That is the last plane within 25 Å of the middle, so the reach just touches the surface plane, at 16 of its atoms. With one more plane on each side the surfaces would be out of reach. The absence of long-range terms becomes a limitation when charges are present. Ionized dopants, charged defects and polar interfaces interact through electrostatic fields that can extend well beyond 15 Å, although in very heavily doped silicon free carriers screen them over shorter distances. A network of the present kind cannot represent the part of an atomic energy that depends on a charge farther away. If an explicit Coulomb term is added, the count of 700 applies to the short-range part alone, and the full energy depends on every charged atom in the cell.

The count also differs from the number of atoms in a simulation. A periodic cell of $2\times2\times2$ cubic units contains 64 atoms, so the 705 positions in the sphere are images of at most 64 independent ones. Training data from such cells cannot show how the energy responds when a distant atom moves while its nearer images stay in place.

Nor does the count measure the computing effort. Each atom receives 28 messages per layer, or 84 in three layers, whereas a single layer with a 15 Å cutoff would need 704. The long range does matter when a crystal is divided among processors. A processor that computes its atomic energies from positions alone needs a border 15 Å wide around its region. For forces, the gradient contributions to border atoms must be sent back to their owners, or else the border must be up to 30 Å wide. If features are exchanged after every layer, a border of 5 Å is enough, because one layer looks no farther than one hop.

The main counts and distances used above are listed in the numerical output that follows.

## Computed values

```
Lattice parameter of silicon: 5.4310 angstrom
Cutoff: 5.0 angstrom; layers: 3
Largest possible range: 15.0 angstrom
Atomic density: 0.04994 atoms per cubic angstrom
Sphere volume: 14137 cubic angstrom
Continuum estimate of atoms in sphere: 706.0
Explicit lattice count in sphere: 705
Neighbour shell 1: 4 atoms at 2.352 angstrom
Neighbour shell 2: 12 atoms at 3.840 angstrom
Neighbour shell 3: 12 atoms at 4.503 angstrom
Neighbour shell 4: 6 atoms at 5.431 angstrom
Third-shell vectors whose reverse is in the shell: 0
1 hops: 29 atoms reached, farthest 4.50 angstrom; sphere of 5 angstrom holds 29
2 hops: 147 atoms reached, farthest 8.59 angstrom; sphere of 10 angstrom holds 191
3 hops: 413 atoms reached, farthest 12.95 angstrom; sphere of 15 angstrom holds 705
6 hops: 2721 atoms reached, farthest 25.76 angstrom; sphere of 30 angstrom holds 5707
Three longest hops end to end: 13.51 angstrom
Reached fraction of the sphere count: 0.586
Radius of sphere with the reached count: 12.55 angstrom
Cutoff 4.0 angstrom: 239 reached in 3 hops, 357 in sphere
Cutoff 4.6 angstrom: 413 reached in 3 hops, 525 in sphere
Cutoff 5.0 angstrom: 413 reached in 3 hops, 705 in sphere
Cutoff 5.5 angstrom: 455 reached in 3 hops, 943 in sphere
Cutoff 6.0 angstrom: 867 reached in 3 hops, 1207 in sphere
Toy network: atoms that change the central energy: 413 of 1207 displaced
Toy network: response share from 0 to 5 angstrom: 75.8962 %
Toy network: response share from 5 to 10 angstrom: 23.4564 %
Toy network: response share from 10 to 15 angstrom: 0.6473 %
Sites in sphere unreached in ideal lattice: 292
All of them opened by moving two atoms; largest move used: 2.35 angstrom
Chain model: force depends on atoms up to 6 hops away
300 K, rms 0.08 angstrom per axis: mean reached 413.0 +/- 0.0; in any of 40 samples 413
1200 K, rms 0.16 angstrom per axis: mean reached 413.4 +/- 0.4; in any of 40 samples 437
Expansion from 300 to 1200 K (rough 4e-06 per K): -7.6 atoms in sphere
```
